# Elastic dipole tensors and image energies of point defects in supercells: verification in Python

```python
"""
Result under test: a neutral point defect in a cell held at the bulk shape has
    P = -V (stress_defect - stress_bulk),   E_cell - E_isolated = A/V + O(L^-5),
for cells of one shape. P: elastic dipole (eV), V: cell volume (nm^3), L: edge,
A: continuum coefficient (eV nm^3). Tensile stress is positive.
The host is a simple-cubic lattice of central springs to first and second
neighbours, with stretches linear in the displacements. Defect bonds have an
outward force and a reduced stiffness.
Elastic constants and lattice parameter are rough values in the SrTiO3 regime.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import minimize
from scipy.special import erfc

GPA = 1e-18 / const.e                    # eV/nm^3 in one GPa
a = 0.39                                 # lattice parameter, nm
c11, c12, c44 = 320.0, 110.0, 110.0      # GPa
spring_1 = (c11 - 2 * c44) * GPA * a     # eV/nm^2
spring_2 = c44 * GPA * a
softening = 0.5                          # fraction of defect-bond stiffness lost

HALF = np.array([(1, 0, 0), (0, 1, 0), (0, 0, 1), (1, 1, 0), (1, -1, 0),
                 (1, 0, 1), (1, 0, -1), (0, 1, 1), (0, 1, -1)])
BONDS = np.array([(1, 0, 0), (-1, 0, 0), (0, 1, 0), (0, -1, 0),
                  (0, 0, 1), (0, 0, -1), (1, 1, 0), (-1, -1, 0)])
PUSH = np.array([4.0, 4.0, 4.0, 4.0, 12.0, 12.0, 4.0, 4.0])   # eV/nm


def spring(vector):
    return spring_1 if np.dot(vector, vector) == 1 else spring_2


def unit(vectors):
    return vectors / np.linalg.norm(vectors, axis=-1, keepdims=True)


def cubic_tensor(x11, x12, x44):
    d = np.eye(3)
    t = x12 * np.einsum('ij,kl->ijkl', d, d)
    t += x44 * (np.einsum('ik,jl->ijkl', d, d) + np.einsum('il,jk->ijkl', d, d))
    for i in range(3):
        t[i, i, i, i] += x11 - x12 - 2 * x44
    return t


C = cubic_tensor(c11 * GPA, c12 * GPA, c44 * GPA)


class DirectCell:
    """Explicit real-space cell, relaxed at any prescribed uniform strain."""

    def __init__(self, n, push, soft):
        self.n, self.volume = n, (n * a) ** 3
        sites = np.array(list(np.ndindex(n, n, n)))
        rows = len(sites) * len(HALF)
        self.B = np.zeros((rows, 3 * n**3))
        self.lever = np.zeros((rows, 3, 3))
        self.k_host, self.k = np.zeros(rows), np.zeros(rows)
        self.f = np.zeros(rows)
        defect = {tuple(v): p for v, p in zip(BONDS.tolist(), push)}
        row = 0
        for i, site in enumerate(sites):
            for vec in HALF:
                end = (site + vec) % n
                j = np.ravel_multi_index(tuple(end), (n, n, n))
                e = unit(vec.astype(float))
                self.B[row, 3*j:3*j+3] += e
                self.B[row, 3*i:3*i+3] -= e
                self.lever[row] = np.outer(e, vec * a)
                self.k_host[row] = self.k[row] = spring(vec)
                key = None
                if i == 0:
                    key = tuple(vec.tolist())
                elif j == 0:
                    key = tuple((-vec).tolist())
                if key in defect:
                    self.f[row] = defect[key]
                    self.k[row] *= 1 - soft
                row += 1
        shift = np.tile(np.eye(3), (n**3, 1))
        H = self.B.T @ (self.k[:, None] * self.B)
        self.H_inv = np.linalg.inv(H + spring_1 * shift @ shift.T / n**3)
        self.sites = sites

    def relax(self, strain):
        c = np.einsum('bij,ij->b', self.lever, strain)
        u = -self.H_inv @ (self.B.T @ (self.k * c - self.f))
        s = self.B @ u + c
        return 0.5 * np.sum(self.k * s**2) - self.f @ s, u

    def stress(self, strain0=np.zeros((3, 3)), h=1e-3):
        sig = np.zeros((3, 3))
        for i in range(3):
            for j in range(i, 3):
                d = np.zeros((3, 3))
                d[i, j] += h / 2
                d[j, i] += h / 2
                diff = self.relax(strain0 + d)[0] - self.relax(strain0 - d)[0]
                sig[i, j] = sig[j, i] = diff / (2 * h * self.volume)
        return sig

    def force_moment(self):
        u = self.relax(np.zeros((3, 3)))[1]
        force = (self.B.T @ (self.k_host * (self.B @ u))).reshape(-1, 3)
        pos = (self.sites + self.n // 2) % self.n - self.n // 2
        return a * pos.T @ force


def bond_response(k, weight):
    """Stretch of each defect bond per unit bond force in the perfect host."""
    D = np.zeros((len(k), 3, 3))
    for vec in HALF:
        e = unit(vec.astype(float))
        D += (2 * spring(vec) * (1 - np.cos(k @ vec)))[:, None, None] * np.outer(e, e)
    e = unit(BONDS.astype(float))
    Bk = (np.exp(1j * k @ BONDS.T) - 1)[:, :, None] * e
    X = (Bk @ np.linalg.inv(D)) * weight[:, None, None]
    return np.tensordot(X, Bk.conj(), axes=([0, 2], [0, 2])).real


def solve_defect(response):
    dk = np.diag([-softening * spring(v) for v in BONDS])
    t = np.linalg.solve(np.eye(len(BONDS)) + dk @ response, PUSH)
    s = response @ t
    e = unit(BONDS.astype(float))
    length = a * np.linalg.norm(BONDS, axis=1)
    return -0.5 * PUSH @ s, np.einsum('b,bi,bj->ij', t * length, e, e), s / length


def periodic_defect(n1, n2, n3):
    axes = [2 * np.pi * np.arange(m) / m for m in (n1, n2, n3)]
    k = np.stack(np.meshgrid(*axes, indexing='ij'), -1).reshape(-1, 3)[1:]
    return solve_defect(bond_response(k, np.full(len(k), 1 / (n1 * n2 * n3))))


def isolated_defect(points):
    """Brillouin-zone integral in pyramids, smooth although k=0 is singular."""
    x, w = np.polynomial.legendre.leggauss(points)
    t, u, v = [q.ravel() for q in np.meshgrid((x + 1) / 2, x, x, indexing='ij')]
    wt = np.einsum('i,j,k->ijk', w / 2, w, w).ravel() * t**2 / 4
    base = np.pi * np.stack([t, t * u, t * v], -1)
    k = np.concatenate([np.roll(base, r, axis=1) for r in range(3)])
    return solve_defect(bond_response(k, np.tile(wt, 3)))


def relaxation_kernel(k, P, stiff):
    kk = (k[:, :, None] * k[:, None, :]).reshape(-1, 9)
    K = (kk @ stiff.transpose(1, 3, 0, 2).reshape(9, 9)).reshape(-1, 3, 3)
    Pk = k @ P
    return np.sum(Pk * np.linalg.solve(K, Pk[:, :, None])[:, :, 0], axis=1)


def continuum_coefficient(P, stiff, aspect=1, s_min=0.04):
    """V times continuum interaction energy for a cell L x L x aspect*L."""
    z, wz = np.polynomial.legendre.leggauss(40)
    phi = 2 * np.pi * np.arange(80) / 80
    Z, F = np.meshgrid(z, phi, indexing='ij')
    r = np.sqrt(1 - Z**2)
    sphere = np.stack([r * np.cos(F), r * np.sin(F), Z], -1).reshape(-1, 3)
    mean = relaxation_kernel(sphere, P, stiff) @ np.repeat(wz / 160, 80)
    m = int(np.ceil(np.sqrt(32 / s_min)))
    flat = np.arange(-m, m + 1.0)
    tall = np.arange(-m * aspect, m * aspect + 1.0) / aspect
    k = np.stack(np.meshgrid(flat, flat, tall, indexing='ij'), -1).reshape(-1, 3)
    k2 = np.sum(k**2, axis=1)
    k, k2 = k[k2 > 0], k2[k2 > 0]
    f = relaxation_kernel(k, P, stiff)
    val = [-0.5 * (f @ np.exp(-s * k2) - aspect * mean * (np.pi / s)**1.5)
           for s in (s_min, 2 * s_min, 4 * s_min)]
    return (8 * val[0] - 6 * val[1] + val[2]) / 3    # cutoff removed


def show(label, value, unit_name, digits=4):
    print(f"{label}: {value:.{digits}f} {unit_name}")


def show_tensor(label, T, unit_name):
    print(f"{label} xx,yy,zz,xy: {T[0,0]:.4f} {T[1,1]:.4f} "
          f"{T[2,2]:.4f} {T[0,1]:.4f} {unit_name}")


# Host elasticity and residual stress, from explicit relaxed cells
zero = np.zeros((3, 3))
host = DirectCell(4, np.zeros(8), 0.0)
trial = 1e-3 * np.array([[1.0, 0.4, -0.3], [0.4, -0.7, 0.2], [-0.3, 0.2, 0.5]])
assert np.allclose(host.stress(trial), np.einsum('ijkl,kl->ij', C, trial), atol=1e-7)
cell = DirectCell(4, PUSH, softening)
V4 = cell.volume
sigma = cell.stress()
P4 = -V4 * sigma
assert np.allclose(P4, cell.force_moment(), atol=1e-6)
E4, P4_fourier, _ = periodic_defect(4, 4, 4)
assert abs(E4 - cell.relax(zero)[0]) < 1e-8
assert np.allclose(P4, P4_fourier, atol=1e-6)

# A host lattice parameter slightly off equilibrium
offset = 1e-3 * np.eye(3)
stress_off, host_off = cell.stress(offset), host.stress(offset)
P_raw, P_sub = -V4 * stress_off, -V4 * (stress_off - host_off)
assert np.linalg.norm(P_sub - P4) < 0.05 * np.linalg.norm(P4)
assert np.linalg.norm(P_raw - P4) > 10 * np.linalg.norm(P_sub - P4)

# Release of the cell shape, on a defect without stiffness change
rigid = DirectCell(4, PUSH, 0.0)
P_rigid = -V4 * rigid.stress()
S = np.linalg.pinv(C.reshape(9, 9))


def energy_of_strain(x):
    e = 0.01 * np.array([[x[0], x[3], x[4]], [x[3], x[1], x[5]], [x[4], x[5], x[2]]])
    return rigid.relax(e)[0]


gain = minimize(energy_of_strain, np.zeros(6)).fun - energy_of_strain(np.zeros(6))
gain_formula = -P_rigid.ravel() @ S @ P_rigid.ravel() / (2 * V4)
assert abs(gain / gain_formula - 1) < 1e-4

# Isolated defect, and continuum coefficient
E_inf, P_inf, stretch = isolated_defect(28)
E_check = isolated_defect(20)[0]
assert abs(E_inf - E_check) < 1e-8
A = continuum_coefficient(P_inf, C, s_min=0.02)
A_coarse = continuum_coefficient(P_inf, C)
assert abs(A_coarse / A - 1) < 2e-3
iso = cubic_tensor(300.0, 100.0, 100.0)
for aspect in (1, 2):
    got = continuum_coefficient(5.0 * np.eye(3), iso, aspect)
    assert abs(got / (25.0 / 600.0) - 1) < 1e-6

# Inverse-volume law and its next correction
big = {n: periodic_defect(n, n, n) for n in (20, 40)}
scaled = {n: (big[n][0] - E_inf) * (n * a)**3 for n in big}
limit = (4 * scaled[40] - scaled[20]) / 3
assert abs(limit / A - 1) < 2e-3
order_ratio = (scaled[20] - A) / (scaled[40] - A)
assert 3.0 < order_ratio < 5.3
dipole_ratio = (np.linalg.norm(big[20][1] - P_inf)
                / np.linalg.norm(big[40][1] - P_inf))
assert 6.5 < dipole_ratio < 9.5

# Cells lengthened along one edge only
A_long = {1: A_coarse}
for aspect in (2, 3, 4):
    A_long[aspect] = continuum_coefficient(P_inf, C, aspect)
slope = A_long[4] - A_long[3]
assert abs(slope - (A_long[3] - A_long[2])) < 0.01 * abs(A)
assert abs(slope) > 0.05 * abs(A)
E_tall = periodic_defect(24, 24, 72)[0] - E_inf
assert abs(E_tall * (24 * a)**3 - A_long[3] / 3) < 0.03 * abs(A)

# Size of neglected effects in the 4 x 4 x 4 cell
L4 = 4 * a
A4 = continuum_coefficient(P4, C)
remainder = E4 - E_inf - A4 / V4
g = np.stack(np.meshgrid(*[np.arange(-6, 7.0)] * 3, indexing='ij'), -1).reshape(-1, 3)
g2 = np.sum(g**2, axis=1)
g2 = g2[g2 > 0]
eta = np.pi
madelung = -(np.sum(erfc(np.sqrt(eta * g2)) / np.sqrt(g2))
             + np.sum(np.exp(-np.pi**2 * g2 / eta) / (np.pi * g2))
             - np.pi / eta - 2 * np.sqrt(eta / np.pi))
coulomb = madelung * const.e / (8 * np.pi * const.epsilon_0 * L4 * 1e-9)
image_strain = 2 * abs(A) / (V4 * np.linalg.norm(P_inf))
eps_static, eps_electronic, log_stiffness_slope = 300.0, 5.0, 10.0

show("Lattice parameter (rough)", a, "nm", 2)
print(f"C11, C12, C44 (rough): {c11:.0f} {c12:.0f} {c44:.0f} GPa")
print(f"First, second neighbour springs: {spring_1:.2f} {spring_2:.2f} eV/nm^2")
print(f"Bond pushes x, y, z, xy: {PUSH[0]:.1f} {PUSH[2]:.1f} "
      f"{PUSH[4]:.1f} {PUSH[6]:.1f} eV/nm")
show("Fraction of defect-bond stiffness removed", softening, "(no unit)", 2)
show("Edge of 4x4x4 cell", L4, "nm", 2)
show("Volume of 4x4x4 cell", V4, "nm^3")
show("Conversion: 1 GPa", GPA, "eV/nm^3")
show_tensor("Residual stress, 4x4x4", sigma / GPA, "GPa")
show_tensor("P from residual stress, 4x4x4", P4, "eV")
show_tensor("P from force moment, 4x4x4", cell.force_moment(), "eV")
show_tensor("P of isolated defect", P_inf, "eV")
show("Host strain offset in subtraction test", offset[0, 0], "(no unit)", 4)
show_tensor("P at offset, host stress not subtracted", P_raw, "eV")
show_tensor("P at offset, host stress subtracted", P_sub, "eV")
show("Isolated relaxation energy", E_inf, "eV", 6)
print(f"Its shift, 20 to 28 quadrature points: {E_inf - E_check:.1e} eV")
show("Continuum coefficient A", A, "eV nm^3", 6)
print(f"Its shift on halving cutoff parameter: {A - A_coarse:.1e} eV nm^3")
show("Lattice limit of V times energy", limit, "eV nm^3", 6)
print("Cubic cells: edge count, L (nm), lattice energy (meV), A/V (meV)")
for n in (3, 4, 6, 8, 12):
    dE = periodic_defect(n, n, n)[0] - E_inf
    print(f"  {n:2d}  {n*a:.2f}  {1e3*dE:.4f}  {1e3*A/(n*a)**3:.4f}")
show("Error ratio of V*energy, n=20 over n=40", order_ratio, "(no unit)", 3)
show("Dipole-shift ratio, n=20 over n=40", dipole_ratio, "(no unit)", 3)
free_term = -P_inf.ravel() @ S @ P_inf.ravel() / 2
show("Shape-release coefficient -P:S:P/2", free_term, "eV nm^3", 6)
show("Zero-stress coefficient A-P:S:P/2", A + free_term, "eV nm^3", 6)
show("Shape-release test, minimized", 1e3 * gain, "meV")
show("Shape-release test, formula", 1e3 * gain_formula, "meV")
print("Long cells, leading continuum term, L=1.56 nm: aspect, V*energy (eV nm^3), energy (meV)")
for aspect, value in A_long.items():
    print(f"  {aspect}  {value:.6f}  {1e3*value/(aspect*V4):.4f}")
show("Isolated-sheet energy at this L, leading continuum term", 1e3 * slope / V4, "meV")
show("Correction A/V using P from 4x4x4 cell", 1e3 * A4 / V4, "meV")
show("Remainder after that correction", 1e3 * remainder, "meV")
show("Largest defect-bond strain, isolated defect", 100 * np.max(np.abs(stretch)), "%", 2)
show("Image strain projected on P, leading continuum term", 100 * image_strain, "%", 4)
show("Assumed |d ln C/d strain| (rough)", log_stiffness_slope, "(no unit)", 0)
show("Resulting stiffness change", 100 * log_stiffness_slope * image_strain, "%", 3)
show("Cubic Madelung constant", madelung, "(no unit)", 5)
print(f"Permittivities, static at room temperature and electronic (rough): "
      f"{eps_static:.0f} {eps_electronic:.0f} (no unit)")
show("Charge +1 image term, static screening", 1e3 * coulomb / eps_static, "meV", 2)
show("Charge +1 image term, electronic screening",
     1e3 * coulomb / eps_electronic, "meV", 1)
show("Thermal energy at 300 K", 1e3 * const.k * 300 / const.e, "meV", 2)
show("Dipole error from 0.01 GPa stress error", 0.01 * GPA * V4, "eV")
print("all tests passed")
```

Printed output:

```
Lattice parameter (rough): 0.39 nm
C11, C12, C44 (rough): 320 110 110 GPa
First, second neighbour springs: 243.42 267.76 eV/nm^2
Bond pushes x, y, z, xy: 4.0 4.0 12.0 4.0 eV/nm
Fraction of defect-bond stiffness removed: 0.50 (no unit)
Edge of 4x4x4 cell: 1.56 nm
Volume of 4x4x4 cell: 3.7964 nm^3
Conversion: 1 GPa: 6.2415 eV/nm^3
Residual stress, 4x4x4 xx,yy,zz,xy: -0.2392 -0.2392 -0.4288 -0.1034 GPa
P from residual stress, 4x4x4 xx,yy,zz,xy: 5.6681 5.6681 10.1614 2.4493 eV
P from force moment, 4x4x4 xx,yy,zz,xy: 5.6681 5.6681 10.1614 2.4493 eV
P of isolated defect xx,yy,zz,xy: 5.6782 5.6782 10.2089 2.4570 eV
Host strain offset in subtraction test: 0.0010 (no unit)
P at offset, host stress not subtracted xx,yy,zz,xy: -7.0428 -7.0428 -2.5947 2.4946 eV
P at offset, host stress subtracted xx,yy,zz,xy: 5.7527 5.7527 10.2008 2.4946 eV
Isolated relaxation energy: -0.129413 eV
Its shift, 20 to 28 quadrature points: -3.0e-12 eV
Continuum coefficient A: 0.018670 eV nm^3
Its shift on halving cutoff parameter: -3.7e-09 eV nm^3
Lattice limit of V times energy: 0.018669 eV nm^3
Cubic cells: edge count, L (nm), lattice energy (meV), A/V (meV)
   3  1.17  24.5256  11.6573
   4  1.56  6.6246  4.9179
   6  2.34  1.6474  1.4572
   8  3.12  0.6552  0.6147
  12  4.68  0.1870  0.1821
Error ratio of V*energy, n=20 over n=40: 4.113 (no unit)
Dipole-shift ratio, n=20 over n=40: 8.014 (no unit)
Shape-release coefficient -P:S:P/2: -0.032614 eV nm^3
Zero-stress coefficient A-P:S:P/2: -0.013944 eV nm^3
Shape-release test, minimized: -7.2403 meV
Shape-release test, formula: -7.2403 meV
Long cells, leading continuum term, L=1.56 nm: aspect, V*energy (eV nm^3), energy (meV)
  1  0.018670  4.9179
  2  0.007830  1.0313
  3  -0.001304  -0.1145
  4  -0.010436  -0.6872
Isolated-sheet energy at this L, leading continuum term: -2.4053 meV
Correction A/V using P from 4x4x4 cell: 4.8705 meV
Remainder after that correction: 1.7540 meV
Largest defect-bond strain, isolated defect: 2.29 %
Image strain projected on P, leading continuum term: 0.0732 %
Assumed |d ln C/d strain| (rough): 10 (no unit)
Resulting stiffness change: 0.732 %
Cubic Madelung constant: 2.83730 (no unit)
Permittivities, static at room temperature and electronic (rough): 300 5 (no unit)
Charge +1 image term, static screening: 4.36 meV
Charge +1 image term, electronic screening: 261.9 meV
Thermal energy at 300 K: 25.85 meV
Dipole error from 0.01 GPa stress error: 0.2370 eV
all tests passed
```
